**Franz-Keldysh tail: Airy formula, three-dimensional check and neglected effects**

The program tests the pair density \(J=[\mathrm{Ai}'^2(\eta)-\eta\,\mathrm{Ai}^2(\eta)]/(2\pi l^3\hbar\theta)\), where \(\eta=\Delta/\hbar\theta\), \(\Delta\) is the detuning below the gap and \(l=\hbar\theta/eF\). It asserts that the Airy density agrees with a finite-difference diagonalization, and that the full result agrees with an independent channel sum in parabolic coordinates. Further assertions cover the closed integral, the zero-field limit, the tail correction 17/24, the local slope and the tunnelling exponent. The Coulomb calculation is tested above the gap against the Sommerfeld factor. For rough GaAs-like parameters at 0.10 MV/cm, the output gives a heavy-hole absorption of 0.86 cm⁻¹ at 100 meV below the gap, without electron-hole attraction. Attraction multiplies this by 5.9, the largest correction computed.

## Verification by program

```python
"""Franz-Keldysh absorption below a direct gap in a uniform field F.

Result under test (independent carriers, parabolic bands):
  J = [Ai'(eta)^2 - eta Ai(eta)^2] / (2 pi l^3 hbar_theta)
  tail: bracket -> exp(-(4/3) eta^(3/2)) / (8 pi eta), eta >> 1
Symbols: Delta = gap - photon energy; mu = reduced mass;
  hbar_theta = (e^2 F^2 hbar^2 / 2 mu)^(1/3); l = hbar_theta/(e F);
  eta = Delta/hbar_theta; J = pair density of states at zero separation,
  both spins, per energy and volume. Absorption is proportional to J.
Scaled units: length l, energy hbar_theta, Hamiltonian -nabla^2 - z - c/r.
Working units: eV, nm; fields enter in MV/cm.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import airy

E_CHARGE = const.e
KINETIC_M0 = const.hbar**2 / (2 * const.m_e * E_CHARGE) * 1e18  # eV nm^2


def force(field):
    """Electron force in eV/nm for a field in MV/cm."""
    return field * 1e8 * 1e-9


def scales(mass, field):
    """Return hbar_theta (eV) and l (nm)."""
    energy = (force(field)**2 * KINETIC_M0 / mass)**(1 / 3)
    return energy, energy / force(field)


def bracket(eta):
    ai, aip, _, _ = airy(eta)
    return aip**2 - eta * ai**2


def pair_density(delta, mass, field):
    """J in 1/(eV nm^3)."""
    energy, length = scales(mass, field)
    return bracket(delta / energy) / (2 * np.pi * length**3 * energy)


def absorption(density, photon, kane, index):
    """Absorption in 1/cm with |p_cv|^2 = m0 * kane / 6."""
    omega = photon * E_CHARGE / const.hbar
    density_si = density * 1e27 / E_CHARGE
    momentum_sq = const.m_e * kane * E_CHARGE / 6
    prefactor = np.pi * E_CHARGE**2 * momentum_sq / (
        index * const.c * const.epsilon_0 * const.m_e**2 * omega)
    return prefactor * density_si / 100


def parabolic_density(energy, coulomb, channels):
    """Scaled density at the origin, one spin, by parabolic separation."""
    size, scale = 100, 2.5
    n = np.arange(size + 2)
    x = np.diag(2.0 * n + 1) - np.diag(n[1:], 1) - np.diag(n[1:], -1)
    x2 = (x @ x)[:size, :size]
    x = x[:size, :size]
    uphill = scale * (np.diag(n[:size] + 0.5) - x / 4)
    uphill = uphill - energy * x / (4 * scale) + x2 / (8 * scale**2)
    z2, vectors = eigh(uphill)
    origin_sq = scale * vectors[:, :channels].sum(axis=0)**2
    z1 = coulomb / 2 - z2[:channels]
    start, end = 1e-4, 120.0
    curve = z1**2 - energy / 4
    first = np.concatenate([1 - z1 * start + curve * start**2 / 4,
                            -z1 + curve * start / 2])

    def downhill(xi, y):
        u, du = y[:channels], y[channels:]
        potential = energy * xi / 4 + xi**2 / 8 + z1
        return np.concatenate([du, -(du + potential * u) / xi])

    sol = solve_ivp(downhill, (start, end), first, method="DOP853",
                    rtol=1e-9, atol=1e-12, t_eval=[end])
    assert sol.success
    u, du = sol.y[:channels, -1], sol.y[channels:, -1]
    chi = np.sqrt(end) * u
    dchi = u / (2 * np.sqrt(end)) + np.sqrt(end) * du
    k = np.sqrt(energy / 4 + end / 8 + z1 / end + 1 / (4 * end**2))
    dk = (1 / 8 - z1 / end**2 - 1 / (2 * end**3)) / (2 * k)
    amplitude_sq = k * chi**2 + (dchi + dk * chi / (2 * k))**2 / k
    return np.sum(origin_sq / (2 * np.pi**2 * amplitude_sq))


# Rough typical inputs in the regime of GaAs at room temperature.
gap, kane_energy, refractive = 1.42, 25.0, 3.6
m_electron, m_heavy, m_light = 0.067, 0.50, 0.08
permittivity, field0, temperature = 12.9, 0.10, 300.0
heavy_low, heavy_high = 0.35, 0.90
urbach, edge_absorption = 0.008, 1e4
phonon, phonon_coupling, breakdown = 0.036, 0.07, 0.4


def reduced(hole):
    return m_electron * hole / (m_electron + hole)


mu = reduced(m_heavy)
theta0, length0 = scales(mu, field0)
kinetic = KINETIC_M0 / mu

# Airy density along the field, from diagonalization in a long box.
step = 0.1
z = np.arange(-450, 3001) * step
levels, states = eigh_tridiagonal(
    2 * kinetic / step**2 - force(field0) * z,
    np.full(z.size - 1, -kinetic / step**2),
    select="v", select_range=(-0.20, 0.08))
at_origin = states[np.argmin(abs(z))]**2 / step
numeric_line = at_origin[1:-1] * 2 / (levels[2:] - levels[:-2])
formula_line = airy(-levels[1:-1] / theta0)[0]**2 / (length0 * theta0)
line_error = np.max(abs(numeric_line / formula_line - 1))
assert levels.size > 10 and line_error < 0.01

# Closed integral, and the complete three-dimensional density.
for eta in (-2.0, 0.5, 2.5):
    integral = quad(lambda s: airy(s)[0]**2, eta, 15, epsabs=1e-13)[0]
    assert abs(integral / bracket(eta) - 1) < 1e-7
errors_3d = []
for eta in (1.0, 2.5, 6.0):
    direct = parabolic_density(-eta, 0.0, 14)
    errors_3d.append(abs(direct / (bracket(eta) / (4 * np.pi)) - 1))
assert max(errors_3d) < 1e-3

# Zero-field limit far above the gap.
high = 400 * theta0
free = np.sqrt(high) / (2 * np.pi**2 * kinetic**1.5)
assert abs(pair_density(-high, mu, field0) / free - 1) < 1e-3

# Tail, its first correction, and its local slope.
mp.mp.dps = 50
big = mp.mpf(100)
exact = mp.airyai(big, derivative=1)**2 - big * mp.airyai(big)**2
leading = mp.exp(-mp.mpf(4) / 3 * big**1.5) / (8 * mp.pi * big)
coefficient = float((1 - exact / leading) * big**1.5)
assert abs(coefficient - 17 / 24) < 0.005


def slope(delta):
    """Fall of ln J per eV of detuning."""
    eta = delta / theta0
    return airy(eta)[0]**2 / bracket(eta) / theta0


for delta in (0.05, 0.10, 0.15):
    h = 1e-5
    numeric = -np.log(pair_density(delta + h, mu, field0)
                      / pair_density(delta - h, mu, field0)) / (2 * h)
    assert abs(numeric / slope(delta) - 1) < 1e-5
eta = 10.0
assert abs(slope(eta * theta0) * theta0
           / (2 * np.sqrt(eta) + 1 / eta) - 1) < 0.01


def tunnel_exponent(delta, nonparabolic):
    """Twice the decay integral; optional symmetric two-band relation."""
    def decay(d):
        bend = 1 - d / (2 * gap) if nonparabolic else 1.0
        return np.sqrt(d * bend / kinetic)
    return 2 * quad(decay, 0, delta)[0] / force(field0)


delta0 = 0.10
exponent0 = 4 / 3 * (delta0 / theta0)**1.5
assert abs(tunnel_exponent(delta0, False) / exponent0 - 1) < 1e-7

# Coulomb calculation checked above the gap, averaged over one oscillation.
coulomb_ev_nm = E_CHARGE / (4 * np.pi * const.epsilon_0) * 1e9
strength = coulomb_ev_nm / (permittivity * length0 * theta0)
centre = 12.0
period = np.pi / np.sqrt(centre)
ratios = []
for shift in (-0.375, -0.125, 0.125, 0.375):
    energy = centre + shift * period
    gamma = np.pi * strength / np.sqrt(energy)
    sommerfeld = gamma / (1 - np.exp(-gamma))
    free_density = np.sqrt(energy) / (4 * np.pi**2)
    ratios.append(parabolic_density(energy, strength, 26)
                  / (free_density * sommerfeld))
sommerfeld_ratio = np.mean(ratios)
# Finite-field corrections remain at this energy, hence a 3 percent bound.
assert abs(sommerfeld_ratio - 1) < 0.03

print("INPUTS (rough, GaAs regime)")
print(f"gap {gap} eV; Kane energy {kane_energy} eV; index {refractive}")
print(f"masses/m0: electron {m_electron}, heavy {m_heavy}, light {m_light}")
print(f"permittivity {permittivity}; temperature {temperature} K")
print(f"field {field0} MV/cm; heavy-hole reduced mass {mu:.4f} m0")
print(f"hbar theta = {theta0*1e3:.2f} meV; l = {length0:.3f} nm")
print("HEAVY-HOLE TAIL, no Coulomb attraction")
for delta in (0.05, 0.10, 0.15):
    eta = delta / theta0
    power = 4 / 3 * eta**1.5
    tail = np.exp(-power) / (8 * np.pi * eta)
    alpha = absorption(pair_density(delta, mu, field0), gap - delta,
                       kane_energy, refractive)
    print(f"Delta {delta*1e3:.0f} meV: eta {eta:.3f}, exponent {power:.3f},"
          f" exp(-exponent) {np.exp(-power):.3e}")
    print(f"  bracket {bracket(eta):.3e}; leading tail {tail:.3e};"
          f" tail/full {tail/bracket(eta):.3f}")
    print(f"  alpha {alpha:.3e} 1/cm; e-fold {1e3/slope(delta):.2f} meV;"
          f" tunnel length {delta/force(field0):.1f} nm")
above = np.sqrt(delta0) / (2 * np.pi**2 * kinetic**1.5)
alpha_above = absorption(above, gap + delta0, kane_energy, refractive)
print(f"zero field, 100 meV above gap: alpha {alpha_above:.3e} 1/cm")
for field in (0.05, 0.10, 0.20):
    alpha = absorption(pair_density(delta0, mu, field), gap - delta0,
                       kane_energy, refractive)
    print(f"F {field:.2f} MV/cm, Delta 100 meV: alpha {alpha:.3e} 1/cm")

print("NEGLECTED EFFECTS at 0.1 MV/cm (Delta 100 meV unless stated)")
print(f"scaled Coulomb strength c = {strength:.3f}")
for delta in (0.05, 0.10, 0.15):
    eta = delta / theta0
    gain = (parabolic_density(-eta, strength, 14)
            / (bracket(eta) / (4 * np.pi)))
    print(f"Coulomb factor at {delta*1e3:.0f} meV: {gain:.2f}")
base = pair_density(delta0, mu, field0)
light_ratio = pair_density(delta0, reduced(m_light), field0) / base
print(f"light/heavy absorption, equal matrix elements: {light_ratio:.2f}")
for mass in (heavy_low, heavy_high):
    change = pair_density(delta0, reduced(mass), field0) / base
    print(f"heavy mass {mass:.2f} m0 changes alpha by factor {change:.3f}")
bent = tunnel_exponent(delta0, True)
print(f"two-band nonparabolic exponent {bent:.3f} against {exponent0:.3f};"
      f" factor {np.exp(exponent0-bent):.3f}")
# Weights of px and pz in band-edge states quantized along the field.
heavy_state = np.array([[1, 1j, 0], [0, 0, 0]]) / np.sqrt(2)
light_state = np.array([[0, 0, -2], [1, 1j, 0]]) / np.sqrt(6)
for name, state in (("heavy", heavy_state), ("light", light_state)):
    weight = np.sum(abs(state)**2, axis=0)
    relative = weight / np.mean(weight)
    print(f"{name}-hole polarization factor: across F {relative[0]:.2f},"
          f" along F {relative[2]:.2f}")
thermal_tail = edge_absorption * np.exp(-delta0 / urbach)
print(f"zero-field band tail {thermal_tail:.2e} 1/cm (rough edge"
      f" {edge_absorption:.0e} 1/cm, slope {urbach*1e3:.0f} meV)")
thermal = const.k * temperature / E_CHARGE
occupation = 1 / np.expm1(phonon / thermal)
boost = pair_density(delta0 - phonon, mu, field0) / base
print(f"phonon {phonon*1e3:.0f} meV: occupation {occupation:.3f},"
      f" tail gain {boost:.2f}, rough coupling {phonon_coupling}")
print(f"phonon-assisted/direct, order of size only:"
      f" {phonon_coupling*occupation*boost:.2f}")
print(f"Zener exponent across full gap: {tunnel_exponent(gap, True):.1f}")
print(f"field/rough breakdown field ({breakdown} MV/cm):"
      f" {field0/breakdown:.2f}")
print("CHECKS")
print(f"largest Airy-density error from diagonalization: {line_error:.1e}")
print(f"largest 3D error from parabolic channels: {max(errors_3d):.1e}")
print(f"correction coefficient at eta=100: {coefficient:.4f};"
      f" 17/24 = {17/24:.4f}")
print(f"Coulomb density/Sommerfeld law above gap: {sommerfeld_ratio:.4f}")
print("no test failed")
```

It prints:

```
INPUTS (rough, GaAs regime)
gap 1.42 eV; Kane energy 25.0 eV; index 3.6
masses/m0: electron 0.067, heavy 0.5, light 0.08
permittivity 12.9; temperature 300.0 K
field 0.1 MV/cm; heavy-hole reduced mass 0.0591 m0
hbar theta = 40.10 meV; l = 4.010 nm
HEAVY-HOLE TAIL, no Coulomb attraction
Delta 50 meV: eta 1.247, exponent 1.856, exp(-exponent) 1.562e-01
  bracket 3.619e-03; leading tail 4.986e-03; tail/full 1.378
  alpha 4.131e+01 1/cm; e-fold 14.50 meV; tunnel length 5.0 nm
Delta 100 meV: eta 2.494, exponent 5.251, exp(-exponent) 5.244e-03
  bracket 7.242e-05; leading tail 8.368e-05; tail/full 1.155
  alpha 8.579e-01 1/cm; e-fold 11.50 meV; tunnel length 10.0 nm
Delta 150 meV: eta 3.741, exponent 9.646, exp(-exponent) 6.469e-05
  bracket 6.315e-07; leading tail 6.881e-07; tail/full 1.090
  alpha 7.776e-03 1/cm; e-fold 9.77 meV; tunnel length 15.0 nm
zero field, 100 meV above gap: alpha 5.171e+03 1/cm
F 0.05 MV/cm, Delta 100 meV: alpha 2.401e-03 1/cm
F 0.10 MV/cm, Delta 100 meV: alpha 8.579e-01 1/cm
F 0.20 MV/cm, Delta 100 meV: alpha 2.133e+01 1/cm
NEGLECTED EFFECTS at 0.1 MV/cm (Delta 100 meV unless stated)
scaled Coulomb strength c = 0.694
Coulomb factor at 50 meV: 6.63
Coulomb factor at 100 meV: 5.89
Coulomb factor at 150 meV: 5.29
light/heavy absorption, equal matrix elements: 1.84
heavy mass 0.35 m0 changes alpha by factor 1.079
heavy mass 0.90 m0 changes alpha by factor 0.917
two-band nonparabolic exponent 5.195 against 5.251; factor 1.057
heavy-hole polarization factor: across F 1.50, along F 0.00
light-hole polarization factor: across F 0.50, along F 2.00
zero-field band tail 3.73e-02 1/cm (rough edge 1e+04 1/cm, slope 8 meV)
phonon 36 meV: occupation 0.331, tail gain 18.32, rough coupling 0.07
phonon-assisted/direct, order of size only: 0.42
Zener exponent across full gap: 234.0
field/rough breakdown field (0.4 MV/cm): 0.25
CHECKS
largest Airy-density error from diagonalization: 4.7e-04
largest 3D error from parabolic channels: 9.1e-07
correction coefficient at eta=100: 0.7073; 17/24 = 0.7083
Coulomb density/Sommerfeld law above gap: 1.0000
no test failed
```
